# Interstitial Excess Across an Oxidising Silicon Membrane: Two Derivations: verification in Python

```python
# Result under test: in a membrane 0 < z < L with interstitials injected at z = 0,
# no bulk reaction and back-face loss s*(C - C_eq), the steady excess u = C - C_eq
# obeys u(L)/u(0) = 1/(1 + s*L/D).
# D: diffusivity, s: back recombination velocity, s_front: front recombination
# velocity, G: injection rate per area, h = s*L/D. Working units: cm and s.
# The numerical side is a finite-volume particle balance with nodes on both faces.
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags, kron
from scipy.sparse.linalg import spsolve


def slab(n, length, diff, s_front, s_back, sink_rate=0.0):
    """Loss matrix A and cell widths w: w du/dt = -A u + source."""
    d = length / n
    w = np.full(n + 1, d)
    w[[0, -1]] = d / 2
    main = np.full(n + 1, 2 * diff / d)
    main[[0, -1]] = diff / d
    main[0] += s_front
    main[-1] += s_back
    off = np.full(n, -diff / d)
    A = np.diag(main + sink_rate * w) + np.diag(off, 1) + np.diag(off, -1)
    return A, w


def evolve(A, w, source, start, t):
    """Concentration at time t from the modes of the particle balance."""
    rates, modes = eigh(A, np.diag(w))
    c0 = modes.T @ (w * start)
    decay = np.exp(-rates * t)
    return modes @ (decay * c0 + (1 - decay) / rates * (modes.T @ source)), rates


def lowest_root(hf, hb):
    def f(x):
        return (x * x - hf * hb) * np.sin(x) - x * (hf + hb) * np.cos(x)
    return brentq(f, 1e-3, np.pi)


# Example inputs: rough typical magnitudes for silicon near 1100 C in dry oxygen
temp_C = 1100.0
L = 30e-4
D = 1e-5
C_eq = 5e12
s = 1e-2
s_front = 1e-2
growth = 100e-7 / 3600        # oxide growth rate, cm/s
n_ox = 2.2e22                 # SiO2 units per cm3 of oxide
n_si = 5.0e22                 # Si atoms per cm3 of silicon
fraction = 2e-3               # injected share of oxidised Si atoms
G = fraction * n_ox * growth
h = s * L / D
ratio = 1 / (1 + h)
u0 = G / (s_front + s * ratio)
uL = u0 * ratio
x1 = lowest_root(s_front * L / D, h)
tau = L**2 / (D * x1**2)

# Absolute concentration evolved from equilibrium, for the example and other cases
n = 300
cases = [(L, s, s_front, G), (L, s, 0.0, 5 * G), (L, 0.2 * s, 4 * s_front, G),
         (3 * L, s, s_front, G), (0.1 * L, s, 0.3 * s_front, 0.1 * G)]
for k, (Lc, sb, sf, Gc) in enumerate(cases):
    A, w = slab(n, Lc, D, sf, sb)
    source = np.zeros(n + 1)
    source[0] = Gc + sf * C_eq
    source[-1] += sb * C_eq
    start = np.full(n + 1, C_eq)
    hb, hf = sb * Lc / D, sf * Lc / D
    root = lowest_root(hf, hb)
    tau_c = Lc**2 / (D * root**2)
    C, rates = evolve(A, w, source, start, 40 * tau_c)
    u = C - C_eq
    assert abs(u[-1] / u[0] * (1 + hb) - 1) < 1e-7
    assert abs(u[0] * (sf + sb / (1 + hb)) / Gc - 1) < 1e-7
    assert abs(rates[0] * tau_c - 1) < 1e-4   # second-order grid error
    if k == 0:
        C_steady = C
        C_tau, _ = evolve(A, w, source, start, tau)
        ratio_tau = (C_tau[-1] - C_eq) / (C_tau[0] - C_eq)
        front_loss = s_front * u[0]
        through = s * u[-1]
        assert abs((front_loss + through) / G - 1) < 1e-7
total_ratio = C_steady[-1] / C_steady[0]
assert abs(total_ratio - ratio) > 0.1   # the law is not one for total concentration


# First-order bulk sinks with sink length lam
def ratio_sink(lam):
    return 1 / (np.cosh(L / lam) + s * lam / D * np.sinh(L / lam))


for lam in (0.5 * L, L, 4 * L):
    A, w = slab(n, L, D, s_front, s, D / lam**2)
    u = np.linalg.solve(A, G * np.eye(n + 1)[0])
    assert abs(u[-1] / u[0] / ratio_sink(lam) - 1) < 1e-4
lam_example = 100e-4
drop_sink = 1 - ratio_sink(lam_example) / ratio
drop_short = (L / lam_example)**2 * (0.5 + h / 6) / (1 + h)
assert abs(drop_short / drop_sink - 1) < 0.05   # next order in (L/lam)^2
lam_ten = brentq(lambda lam: ratio_sink(lam) - 0.9 * ratio, L / 5, 100 * L)

# Recombination with vacancies; a, b are concentrations over equilibrium values.
# kappa: recombination rate over diffusion rate; q = D_V C_V_eq / (D C_eq).
q = 0.3
S0 = 1 + u0 / C_eq
m = 200
A1, w1 = slab(m, 1.0, 1.0, 0.0, h)
N = m + 1
z = np.linspace(0, 1, N)
shape = 1 - z * h / (1 + h)
v = np.concatenate([(S0 - 1) * shape, (1 / S0 - 1) * shape])
pair_ratio = {}
for kappa in (0.0, 1.0, 10.0, 100.0, 1e4, 1e6):
    for iteration in range(40):
        a, b = 1 + v[:N], 1 + v[N:]
        react = kappa * w1 * (a * b - 1)
        res = np.concatenate([A1 @ v[:N] + react, q * A1 @ v[N:] + react])
        da, db = np.diag(kappa * w1 * b), np.diag(kappa * w1 * a)
        jac = np.block([[A1 + da, db], [da, q * A1 + db]])
        for row, value in ((0, S0 - 1), (N, 1 / S0 - 1)):
            jac[row] = 0
            jac[row, row] = 1
            res[row] = v[row] - value
        step = np.linalg.solve(jac, res)
        v = v - step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise AssertionError("Newton iteration did not converge")
    pair_ratio[kappa] = v[m] / v[0]
    combo = v[:N] - q * v[N:]
    assert abs(combo[-1] / combo[0] / ratio - 1) < 1e-6
values = list(pair_ratio.values())
assert abs(values[0] / ratio - 1) < 1e-8
assert all(x > y for x, y in zip(values, values[1:]))


def pair_sum(S):
    return (S - 1) * (1 + q / S)


SL_fast = brentq(lambda S: pair_sum(S) - ratio * pair_sum(S0), 1, S0)
ratio_fast = (SL_fast - 1) / (S0 - 1)
assert abs(values[-1] / ratio_fast - 1) < 5e-4   # finite kappa remains

# Two-dimensional membrane, half-width 5 L, zero excess along its edge
nz, widths = 60, 5
nx = widths * nz
Az, wz = slab(nz, L, D, s_front, s)
Ax, wx = slab(nx, widths * L, D, 0.0, 0.0)
Ax, wx = Ax[:-1, :-1], wx[:-1]
A2 = kron(diags(wx), csr_matrix(Az)) + kron(csr_matrix(Ax), diags(wz))
source2 = np.kron(wx, G * np.eye(nz + 1)[0])
U = spsolve(A2.tocsc(), source2).reshape(nx, nz + 1)
ratio_centre = U[0, -1] / U[0, 0]
at_L = nx - nz
ratio_edge = U[at_L, -1] / U[at_L, 0]
deficit = u0 - U[:, 0]
slope = np.log(deficit[nx - 2 * nz] / deficit[nx - 3 * nz])
assert abs(ratio_centre / ratio - 1) < 1e-2
assert abs(slope / x1 - 1) < 0.03   # higher lateral modes still contribute a little

# Motion of the oxidising face
v_si = growth * n_ox / n_si
thin_hour = v_si * 3600 / L
ratio_hour = 1 / (1 + s * L * (1 - thin_hour) / D)

print(f"temperature: {temp_C:.0f} C = {temp_C + constants.zero_Celsius:.0f} K")
print(f"membrane thickness L: {L*1e4:.0f} um")
print(f"interstitial diffusivity D: {D:.1e} cm2/s")
print(f"equilibrium concentration C*: {C_eq:.1e} cm^-3")
print(f"back recombination velocity s: {s:.1e} cm/s")
print(f"front recombination velocity s_f: {s_front:.1e} cm/s")
print(f"oxide growth rate: {growth*3600*1e7:.0f} nm/h")
print(f"SiO2 units in oxide: {n_ox:.1e} cm^-3")
print(f"Si atoms in silicon: {n_si:.1e} cm^-3")
print(f"injected share of oxidised Si: {100*fraction:.2f} %")
print(f"injection rate G: {G:.3e} cm^-2 s^-1")
print(f"length D/s: {D/s*1e4:.1f} um")
print(f"h = sL/D: {h:.3f} (no unit)")
print(f"excess ratio, formula: {ratio:.4f} (no unit)")
num_ratio = (C_steady[-1] - C_eq) / (C_steady[0] - C_eq)
print(f"excess ratio, time evolution: {num_ratio:.4f} (no unit)")
print(f"front excess u(0): {u0:.3e} cm^-3")
print(f"back excess u(L): {uL:.3e} cm^-3")
print(f"front supersaturation C(0)/C*: {S0:.3f} (no unit)")
print(f"back supersaturation C(L)/C*: {1+uL/C_eq:.3f} (no unit)")
print(f"total concentration ratio C(L)/C(0): {total_ratio:.4f} (no unit)")
print(f"flux lost at front: {front_loss:.3e} cm^-2 s^-1")
print(f"flux through membrane: {through:.3e} cm^-2 s^-1")
print(f"lowest root x: {x1:.4f} (no unit)")
print(f"settling time: {tau:.3f} s")
print(f"excess ratio after one settling time: {ratio_tau:.4f} (no unit)")
print(f"assumed sink length: {lam_example*1e4:.0f} um")
print(f"ratio with these sinks: {ratio_sink(lam_example):.4f} (no unit)")
print(f"drop by sinks, full formula: {100*drop_sink:.2f} %")
print(f"drop by sinks, short-membrane formula: {100*drop_short:.2f} %")
print(f"sink length for a 10 % drop: {lam_ten*1e4:.1f} um")
print(f"vacancy parameter q: {q:.2f} (no unit)")
for kappa in (1.0, 10.0, 100.0, 1e6):
    print(f"ratio with vacancies, kappa={kappa:.0f}: {pair_ratio[kappa]:.4f}")
print(f"ratio, fast-recombination formula: {ratio_fast:.4f} (no unit)")
print(f"drop by fast recombination: {100*(1-ratio_fast/ratio):.1f} %")
print(f"half-width of 2D membrane: {widths*L*1e4:.0f} um")
print(f"lateral decay length L/x: {L/x1*1e4:.1f} um")
print(f"2D ratio at centre: {ratio_centre:.4f} (no unit)")
print(f"2D ratio at distance L from edge: {ratio_edge:.4f} (no unit)")
print(f"silicon consumed per hour: {v_si*3600*1e7:.1f} nm")
print(f"thinning per hour: {100*thin_hour:.3f} % of L")
print(f"ratio after one hour of thinning: {ratio_hour:.4f} (no unit)")
print(f"front speed times L/D: {v_si*L/D:.2e} (no unit)")
print("every check passed")
```

Printed output:

```
temperature: 1100 C = 1373 K
membrane thickness L: 30 um
interstitial diffusivity D: 1.0e-05 cm2/s
equilibrium concentration C*: 5.0e+12 cm^-3
back recombination velocity s: 1.0e-02 cm/s
front recombination velocity s_f: 1.0e-02 cm/s
oxide growth rate: 100 nm/h
SiO2 units in oxide: 2.2e+22 cm^-3
Si atoms in silicon: 5.0e+22 cm^-3
injected share of oxidised Si: 0.20 %
injection rate G: 1.222e+11 cm^-2 s^-1
length D/s: 10.0 um
h = sL/D: 3.000 (no unit)
excess ratio, formula: 0.2500 (no unit)
excess ratio, time evolution: 0.2500 (no unit)
front excess u(0): 9.778e+12 cm^-3
back excess u(L): 2.444e+12 cm^-3
front supersaturation C(0)/C*: 2.956 (no unit)
back supersaturation C(L)/C*: 1.489 (no unit)
total concentration ratio C(L)/C(0): 0.5038 (no unit)
flux lost at front: 9.778e+10 cm^-2 s^-1
flux through membrane: 2.444e+10 cm^-2 s^-1
lowest root x: 1.9765 (no unit)
settling time: 0.230 s
excess ratio after one settling time: 0.1241 (no unit)
assumed sink length: 100 um
ratio with these sinks: 0.2445 (no unit)
drop by sinks, full formula: 2.21 %
drop by sinks, short-membrane formula: 2.25 %
sink length for a 10 % drop: 45.7 um
vacancy parameter q: 0.30 (no unit)
ratio with vacancies, kappa=1: 0.2415
ratio with vacancies, kappa=10: 0.2333
ratio with vacancies, kappa=100: 0.2297
ratio with vacancies, kappa=1000000: 0.2281
ratio, fast-recombination formula: 0.2281 (no unit)
drop by fast recombination: 8.8 %
half-width of 2D membrane: 150 um
lateral decay length L/x: 15.2 um
2D ratio at centre: 0.2500 (no unit)
2D ratio at distance L from edge: 0.2100 (no unit)
silicon consumed per hour: 44.0 nm
thinning per hour: 0.147 % of L
ratio after one hour of thinning: 0.2503 (no unit)
front speed times L/D: 3.67e-07 (no unit)
every check passed
```
